# Why nitrogen-doped 6H-SiC is green despite its wide band gap

If transparency is judged from the band gap alone, a conducting 6H-SiC wafer is expected to be colourless, and its green colour is then misread as a narrowed gap or a deep impurity. The optical budget goes wrong too. In the model below, a 350 µm wafer with $5\times10^{18}$ cm$^{-3}$ nitrogen transmits about 7% at 620 nm, where the same wafer without donors would transmit 66%. Yet a 620 nm photon carries 2.0 eV, well below the gap of roughly 3.0 eV.

The missing light is absorbed by electrons that the donors have supplied. They start in the lowest conduction band, or in donor states built from it, and end in higher conduction bands. The valence band takes no part, so the gap sets no threshold.

## What the gap does and does not forbid

A photon of wavelength $\lambda$ has energy $E=hc/\lambda$. A gap of 3.0 eV corresponds to 413 nm, while light at 400 nm carries 3.10 eV. The gap therefore exceeds visible photon energies except at the extreme violet. Because it is indirect, absorption just above it needs a phonon and is weak.

Even the worst case leaves an undoped crystal nearly colourless. If every photon above 3.0 eV were lost, equal-energy white light would move from chromaticity $(x,y)=(0.333,0.334)$ to $(0.335,0.337)$. These coordinates are defined below.

With donors present, a second kind of transition opens. Between Bloch states, the optical matrix element vanishes unless

$$\mathbf k_2=\mathbf k_1+\mathbf q+\mathbf G,$$

where $\mathbf q$ is the photon wavevector and $\mathbf G$ a reciprocal-lattice vector. For refractive index $n_r=2.65$ and $\lambda=620$ nm, $q=2\pi n_r/\lambda\approx0.027$ nm$^{-1}$. Brillouin-zone dimensions in the basal plane are of order 10 nm$^{-1}$. On that scale $q$ is negligible, and the transition is vertical: $\mathbf k$ is unchanged in the reduced zone.

The initial state must be occupied and the final one empty. Without donors the first condition fails. With them, electrons sit near the conduction minimum, while bands about 2 eV higher are thermally empty. For isotropic parabolic bands with masses $m_1$ (lower) and $m_2$ (upper), separated by $\Delta$ at the minimum,

$$E(k)=\Delta+\frac{\hbar^2k^2}{2}\left(\frac1{m_2}-\frac1{m_1}\right).$$

Here $k$ is measured from the minimum. Since only states within a few $k_BT$ of the minimum are occupied, the result is a band of absorption around $\Delta$, not a continuum rising from a threshold as in valence-to-conduction absorption. The occupied $k$ is small in the basal plane but not along c. With the rough masses used below, the thermal rms $k$ at 300 K is 0.3 to 0.5 nm$^{-1}$ in the plane and 0.8 nm$^{-1}$ along c, where the zone half-height is only $\pi/c\approx2.1$ nm$^{-1}$. The parabolic form is therefore crude in that direction.

## How much light one electron can absorb

The strength follows from a thought experiment. Give an electron at a nondegenerate band minimum a weak, sudden impulse $I$ along $x$. Its wavefunction becomes $e^{iIx/\hbar}\psi_0$. For a local crystal potential only the kinetic energy changes, with $p\to p+I$, so the mean energy gain is

$$\frac{\langle(p+I)^2\rangle-\langle p^2\rangle}{2m_0}
=\frac{I\langle p\rangle}{m_0}+\frac{I^2}{2m_0}
=\frac{I^2}{2m_0}.$$

The term in $\langle p\rangle$ vanishes because the group velocity is zero at a minimum. Here $m_0$ is the free-electron mass.

The impulse shifts the crystal wavevector by $I/\hbar$ but leaves the cell-periodic function $u_0$ unchanged. At the new wavevector the band functions differ slightly from the old ones. First-order perturbation by $Ip/m_0$ gives

$$u_j' = u_j+\sum_{l\ne j}\frac{I}{m_0}\frac{p_{lj}}{E_j-E_l}u_l .$$

The overlap of $u_j'$ with $u_0$ has magnitude $I|p_{j0}|/(m_0|\Delta E_j|)$, where $\Delta E_j=E_j-E_0$. Squaring it gives the transition probability. Multiplying by $\Delta E_j$ gives the energy delivered to band $j$:

$$\frac{I^2|p_{j0}|^2}{m_0^2\Delta E_j}
=\frac{I^2}{2m_0}f_j,\qquad
f_j=\frac{2|p_{j0}|^2}{m_0\Delta E_j}.$$

The electron that stays in its band gains $I^2/2m^*$, where $m^*$ is the band mass along $x$. The shares must add to the total, hence

$$\frac{m_0}{m^*}+\sum_{j\ne0}f_j=1 .$$

For a conduction electron this sum includes negative terms from lower bands. Those downward transitions are blocked because the valence bands are full. The effective mass alone therefore does not determine the upward strength, and $f$ must come from a band calculation or from measured absorption.

To turn $f$ into a cross-section $\sigma$, let a short light pulse deliver the impulse. Its energy per area is $n_r\varepsilon_0c\int \mathcal E^2dt$, with $\mathcal E$ the electric field. Parseval's theorem writes this as an integral over positive angular frequency with spectral density $n_r\varepsilon_0c|\tilde{\mathcal E}(\omega)|^2/\pi$. For a pulse short compared with the optical period, $|\tilde{\mathcal E}|=|\int\mathcal E\,dt|=|I|/e$ across the absorption band. Equating the two expressions for absorbed energy gives

$$\frac{n_r\varepsilon_0cI^2}{\pi e^2}\int\sigma\,d\omega
=\frac{I^2}{2m_0}f .$$

Cancel $I^2$, solve for the integral, and use $dE=\hbar\,d\omega$:

$$\boxed{\int\sigma\,dE=\frac{\pi e^2\hbar}{2\varepsilon_0m_0cn_r}\,f}$$

This holds for weak absorption with $n_r$ nearly constant across the band and no local-field correction. With $n_r=2.65$ the area is $4.14\times10^{-17}f$ cm$^2$ eV. The absorption coefficient is $\alpha=N\sigma$ for electron density $N$, so the area under an absorption band grows in proportion to $N$.

For light along the c axis, the field lies in the basal plane. The conduction valleys point along three directions 120° apart. Since $\cos^2\theta=(1+\cos2\theta)/2$ and the three values of $\cos2\theta$ cancel in the sum, the average of $\cos^2\theta$ is $1/2$ for any polarization. Equally populated valleys thus absorb all in-plane polarizations alike, and $f$ below means this valley average.

## Why there are higher bands to reach

The stacking sequence of 6H-SiC repeats after six bilayers. A longer period makes the Brillouin zone shorter along c and folds more bands onto each $\mathbf k$. Folding by itself creates no absorption: if the stacking changed nothing in the potential, the folded states would still differ in their original momentum.

A one-dimensional model shows how stacking lifts this restriction. Take free electrons in a potential $2w\cos Gx$, with period 1.5 nm (six layers of 0.25 nm), $G=2\pi/(1.5\text{ nm})$ and $E_G=\hbar^2G^2/2m_0=0.668$ eV. To first order in $w$, the lowest state at $k=0$ is

$$\psi_0\propto1-\frac{w}{E_G}\left(e^{iGx}+e^{-iGx}\right).$$

The momentum operator removes the constant and reverses the relative sign of the waves:

$$p\psi_0\propto-\frac{w\hbar G}{E_G}\left(e^{iGx}-e^{-iGx}\right).$$

Its overlap with the normalized odd state $(e^{iGx}-e^{-iGx})/\sqrt2$ gives $|p_{j0}|^2=2\hbar^2G^2w^2/E_G^2$. Since $\hbar^2G^2/m_0=2E_G$,

$$f=\frac{2|p_{j0}|^2}{m_0E_G}
=\frac{4\hbar^2G^2w^2}{m_0E_G^3}
=8\left(\frac{w}{E_G}\right)^2 .$$

For $w=0.075$ eV the formula gives 0.10. Plane-wave diagonalization, with a potential of one-layer period and Fourier component −1 eV added, gives 0.093. Without the one-layer potential the value is also 0.093, so the difference from the formula comes from higher orders in $w$. A modest stacking potential can thus open an appreciable transition.

This model treats polarization along the stacking axis and has its transition near 0.67 eV. It illustrates the principle and does not identify the 2 eV band of 6H-SiC, which may also contain transitions already allowed without folding. Positions and strengths depend on the polytype, which is why colour can differ between polytypes at equal doping.

## Electrons still bound to donors also absorb

Nitrogen in 6H-SiC is not fully ionized at room temperature. For a rough single binding energy $E_D=0.10$ eV, charge neutrality requires

$$n=\frac{N_D}{1+2\exp[(\mu+E_D)/k_BT]},$$

where $n$ is the free-electron density, $N_D$ the donor density, $\mu$ the chemical potential from the band edge, and 2 the spin degeneracy of an occupied donor. The same $n$ must follow from filling the band. I take six valleys with rough principal masses 0.8, 0.25 and 1.8 $m_0$ and no compensation. Numerical solution at 300 K for $N_D=5\times10^{18}$ cm$^{-3}$ gives $\mu=-0.102$ eV and $n=1.75\times10^{18}$ cm$^{-3}$. Only 35% of the donors are ionized for this single level; three equally populated sites with rough binding energies 0.08, 0.14 and 0.14 eV give about 28%. Both values keep only the spin degeneracy; adding valley-orbit partner levels roughly 13, 60 and 60 meV above these three ground states lowers the fraction to about 23%. The band is nearly nondegenerate, with an occupation of about 2% at its edge.

The other electrons are not lost to the colour. A shallow donor state is a packet of Bloch states near the minimum, and each component can make a vertical transition. If the interband matrix element is constant over this packet, the weights of the final states add to one. The total strength is then the same as for a free electron, apart from the small variation of $1/E$ across the line. The constancy is an assumption. With the masses above, the packet has an rms spread of about 1.1 nm$^{-1}$ along c, half of $\pi/c$, and in the one-dimensional model the strength to the next two bands doubles between $k=0$ and 0.8 nm$^{-1}$. Equal strength for bound and free electrons is thus a working estimate, not a result for 6H-SiC.

The mean transition energy does shift, and the strength spreads over several final states. Let the same Coulomb potential $U$ act in both bands, and let $T_1$ be the kinetic-energy operator for mass $m_1$. With $\rho=m_1/m_2$, the Hamiltonians are $H_1=T_1+U$ and

$$H_2=\Delta+\rho T_1+U=\Delta+H_1+(\rho-1)T_1 .$$

The donor state $\psi$ obeys $H_1\psi=-E_D\psi$. The mean transition energy is therefore

$$\langle H_2\rangle+E_D=\Delta+(\rho-1)\langle T_1\rangle
=\Delta+(\rho-1)E_D,$$

because the virial theorem gives $\langle T_1\rangle=E_D$ for a hydrogenic ground state.

For the spread, $T_1\psi=(-E_D-U)\psi$, so $T_1$ and $U$ have equal variances. With donor radius $a$, $U=-2E_Da/r$. The radial density $4r^2e^{-2r/a}/a^3$ gives $\langle1/r\rangle=1/a$ and $\langle1/r^2\rangle=2/a^2$. The variance of $U$ is $4E_D^2(2-1)$, and the standard deviation of the line is

$$s=2E_D|\rho-1| .$$

For a chosen $\rho=0.5$, the mean shifts by −0.05 eV and $s=0.10$ eV. This $s$ is not a linewidth. The lowest donor state of the upper band has binding energy $E_D/\rho$ and radius $\rho a=a/2$, so its squared overlap with $\psi$ is $[2\sqrt\rho/(1+\rho)]^6=(8/9)^3=0.70$. In this model 70% of the strength therefore sits in one sharp line at $\Delta+E_D-E_D/\rho=\Delta-0.10$ eV, and the weaker transitions at higher energy supply most of the variance. The full width at half maximum (FWHM) of 0.3 eV used below is a rough input, which this donor model does not explain. For free carriers the mean kinetic energy is $3k_BT/2$, and the shift is $(3/2)k_BT(\rho-1)=-0.019$ eV. Both shifts vanish for equal masses.

## From absorption bands to green

The wafer model has two Gaussian bands, both with $f=0.10$: one at 2.00 eV (620 nm) with FWHM 0.30 eV, the other at 2.85 eV (435 nm) with FWHM 0.40 eV. These are rough inputs. Every donor electron counts, bound or free, so $N=N_D$.

The area of each band is

$$A=(5\times10^{18})(4.142\times10^{-17})(0.10)=20.7\ \text{eV/cm}.$$

A Gaussian of area $A$ and FWHM $W$ has standard deviation $W/\sqrt{8\ln2}$, so its peak is

$$\alpha_{\max}=\frac{2A}{W}\sqrt{\frac{\ln2}{\pi}}=0.939\,\frac AW .$$

This gives 65 cm$^{-1}$ for the red band and 49 cm$^{-1}$ for the blue band.

Each surface reflects $R=[(n_r-1)/(n_r+1)]^2=0.204$. For thickness $d$, let $b=e^{-\alpha d}$. The direct beam contributes $(1-R)^2b$, and each further round trip multiplies the intensity by $R^2b^2$. Summing the geometric series without interference gives

$$T=\frac{(1-R)^2b}{1-R^2b^2}.$$

At 620 nm, $\alpha d=64.9\times0.035=2.27$, so $b=0.103$ and $T=0.065$. The three parts of the spectrum compare as follows:

| Wavelength | $\alpha$ (cm$^{-1}$) | $T$ |
|---|---:|---:|
| 450 nm | 41.6 | 0.148 |
| 520 nm | 1.8 | 0.617 |
| 620 nm | 64.9 | 0.065 |

The colour is found by weighting $T(\lambda)$ with analytic approximations to the three standard colour-matching functions, for equal-energy light from 380 to 780 nm. The sums $X,Y,Z$ give $x=X/(X+Y+Z)$ and $y=Y/(X+Y+Z)$. The dominant wavelength is that of the spectral colour lying in the same direction from white.

| Absorption included | $(x,y)$ | Dominant wavelength |
|---|---:|---:|
| Red band | (0.203, 0.287) | 487 nm |
| Blue band | (0.402, 0.440) | 572 nm |
| Both | (0.242, 0.458) | 511 nm |

The 2 eV band by itself makes the wafer blue-green, because blue light still passes. The blue band by itself makes it yellow. Together they leave a window in the green. With half the blue strength and all else fixed, the dominant wavelength is 497 nm, at the blue-green side. With half the red strength instead, it is about 543 nm, toward yellow-green. The hue therefore depends on the balance of the two bands, and a description based on the red band alone misses it.

## Limits of the estimate

For weak absorption, differentiating $\ln T$ at $\alpha d=0$ gives

$$\frac{\delta T}{T}=-\frac{1+R^2}{1-R^2}\,\alpha d=-1.09\,\alpha d .$$

At $10^{17}$ cm$^{-3}$ and the same thickness, $\alpha d=0.045$ at 620 nm. The transmission falls by about 5%, and the chromaticity lies only 0.003 from white. This value assumes a constant index; a rough dispersion, with $n_r$ falling from about 2.72 at 450 nm to 2.64 at 620 nm, by itself tints an undoped wafer by about 0.0025 toward yellow. At $10^{18}$ and $5\times10^{18}$ cm$^{-3}$ this distance is 0.03 and 0.15. The near-proportionality at the highest density is a numerical result for these bands and this thickness; the weak-absorption formula does not cover $\alpha d=2.27$.

Free carriers also absorb without changing band. At frequencies far above the scattering rate $1/\tau$, the real Drude conductivity is $Ne^2/(m_c\omega^2\tau)$. Dividing by $\varepsilon_0cn_r$ and using $\tau=\mu_em_c/e$ gives

$$\alpha_D=\frac{Ne^3}{\varepsilon_0cn_rm_c^2\omega^2\mu_e}.$$

Here $\mu_e$ is mobility and $m_c=2/(1/0.8+1/0.25)=0.38$, in units of $m_0$, is the in-plane conductivity mass. With 100 cm$^2$/Vs and every donor electron counted as free, $\alpha_D=2.6$ cm$^{-1}$ at 2.0 eV, or 4% of the red peak. Scaling as $\lambda^2$ gives 1.9 cm$^{-1}$ at 520 nm. That matches the interband tail there, but it adds only 0.065 to $\alpha d$. At these photon energies $\hbar\omega\approx77\,k_BT$, outside the classical regime, so the Drude size and the $\lambda^2$ law are only order-of-magnitude guides. A quantum estimate for acoustic-phonon scattering in a parabolic band with the same mobility is 2.3 to 2.5 times larger, varies roughly as $\lambda^{1.5}$, adds about 0.16 to $\alpha d$ at 520 nm and leaves the dominant wavelength near 510 nm. Intraband absorption dims the green window somewhat and does not create it.

Heavy doping also narrows the gap. Removing every photon above 2.9 eV, a deliberately severe substitute for weak indirect absorption, moves the dominant wavelength from 511 to 514 nm. The blue band already absorbs there, so the more telling case omits it: the red band with the same cut gives 490 nm, still blue-green, and the cut must fall to about 2.7 eV to reach 508 nm. Donor overlap is moderate: the hydrogenic radius times $N_D^{1/3}$ is 0.125, against about 0.25 in the usual Mott criterion for metallic conduction. In this estimate the transition needs about eight times the density. Near it, the isolated-donor line shape fails, though vertical conduction-band absorption remains possible.

At normal incidence, a wafer cut 4° off the c axis has at most $\sin^2 4^\circ=0.005$ of its intensity polarized along c. Oblique viewing raises this, to as much as 0.11 for p-polarized light at 45°. Viewing through the edge is different again: that polarization can then be a large part of the light, and the colour computed here need not apply.

Real conducting 6H-SiC wafers have thicknesses and donor densities of this order, and their absorption near 2 eV for in-plane polarization is well established. The blue part is the less certain input: real absorption there need not be one Gaussian, and its position and origin are assumed here, not derived. Moving its centre from 2.85 to 3.0 or 3.1 eV shifts the dominant wavelength to about 498 or 493 nm. Real nitrogen donors also occupy inequivalent sites with different binding energies, and acceptors remove electrons. If compensation halved the electron density while the band shapes stayed fixed, $\alpha d$ at 620 nm would fall to 1.14 and transmission would rise from 0.065 to 0.20. Colour therefore follows the electrons held in donor and conduction states, not the chemical nitrogen content.

## What to do with the result

Compare colours at equal thickness. In this model, with fixed band shapes and reflectance, the spectrum depends on the product $Nd$. A 70 µm wafer at $5\times10^{18}$ cm$^{-3}$ has the same computed colour as a 350 µm wafer at $10^{18}$ cm$^{-3}$.

For doping maps, measure transmission near 620 nm instead of judging the hue. When $R^2b^2\ll\alpha d$, the transmission formula may be replaced by $T=(1-R)^2b$, and

$$\alpha=\frac1d\ln\frac{(1-R)^2}{T}.$$

For $T=0.065$ this returns $\ln(0.633/0.065)/0.035\text{ cm}=65$ cm$^{-1}$. This expression equals $\alpha+\ln(1-R^2b^2)/d$, so it is too low for weakly absorbing wafers: in the model it is 4% low at $10^{18}$ cm$^{-3}$ and gives 0.19 instead of 1.3 cm$^{-1}$ at $10^{17}$ cm$^{-3}$. In that range solve the full formula, $TR^2b^2+(1-R)^2b-T=0$, which gives $b=\left[\sqrt{(1-R)^4+4R^2T^2}-(1-R)^2\right]/(2R^2T)$ and $\alpha=-(\ln b)/d$. Convert $\alpha$ to density with a cross-section calibrated on samples of known net donor density and similar compensation. In this model $\alpha$ counts bound and free electrons together, while the free fraction for the single 0.10 eV level falls from 91% at $10^{17}$ to 61% at $10^{18}$ and 35% at $5\times10^{18}$ cm$^{-3}$. A cross-section per free (Hall) electron would not be constant over that range. The value $\sigma=\alpha/N=1.3\times10^{-17}$ cm$^2$ used here rests on a chosen $f$ and is no substitute for calibration. Surface roughness and scattering must be corrected separately, since they too lower $T$.

If a device must pass red light through its substrate, reduce the electron density or the thickness. Compensation can also clear the 2 eV band, provided the compensating centres do not absorb in the same range. The wide gap alone does not guarantee a transparent conducting substrate.
